# Coupled surface plasmons of a thin foil and the begrenzung correction

## 1. A bulk line that is too weak

Take a foil 5 nm thick whose electrons form a free-electron gas with plasmon energy $\hbar\omega_p=23$ eV, and send a 10 keV electron straight through it, counting every event with transverse wave-vector transfer up to $10\ \mathrm{nm^{-1}}$. In the unbounded medium this electron excites one plasmon per 15.86 nm of path, so the foil should give $5/15.86=0.315$ plasmon losses per electron. The solution of the electrostatic problem for the actual foil gives 0.255 in the line at 23 eV. The line is 19.0 % too weak, as if 0.952 nm of the foil were absent. At the same time the electron suffers 0.123 losses at other energies, in two bands on either side of $\hbar\omega_p/\sqrt2=16.263$ eV, which the unbounded medium does not have.

The two bands are the coupled surface plasmons of the two faces. The deficit is the begrenzung correction (from the German word for boundary). Both come from one term of the loss formula, and a sum rule ties them together.

## 2. Model and conventions

Formulas are in Gaussian units; for SI replace $e^2$ by $e^2/4\pi\epsilon_0$. Numbers are computed in Hartree atomic units ($e=\hbar=m=1$) and converted to eV and nm.

The foil fills $|z|<a$, its thickness is $d=2a$, and there is vacuum on both sides. Four assumptions define the model.

1. The response is local and isotropic: inside the foil $\mathbf D(\mathbf r,\omega)=\varepsilon(\omega)\mathbf E(\mathbf r,\omega)$, with no dependence of $\varepsilon$ on wave vector or direction.
2. The faces are sharp: the dielectric function is $\epsilon(z)=\varepsilon$ for $|z|<a$ and $\epsilon(z)=1$ outside.
3. Retardation is neglected: $\mathbf E=-\nabla\phi$. This requires $q\gg\omega/c$ for the in-plane wave numbers $q$ that matter.
4. The projectile, of charge $e$ (either sign, since only $e^2$ will appear), moves along the normal at constant speed $v$. This requires $\hbar\omega$ to be small against its kinetic energy and the deflection to be small.

The problem is invariant under translations in time and in the plane $\boldsymbol\rho=(x,y)$, so we transform in these variables and keep $z$:

$$\phi(\boldsymbol\rho,z,t)=\int\frac{d^2q}{(2\pi)^2}\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,e^{i\mathbf q\cdot\boldsymbol\rho-i\omega t}\,\phi(q,z,\omega).\tag{1}$$

With the time factor $e^{-i\omega t}$ a passive medium has $\operatorname{Im}\varepsilon>0$ for $\omega>0$, and $\varepsilon(-\omega)=\varepsilon(\omega)^*$ for real $\omega$ because a real field produces a real displacement.

Gauss's law $\nabla\cdot\mathbf D=4\pi\rho_{\rm ext}$, with $\mathbf D=-\epsilon\nabla\phi$ and the in-plane Laplacian replaced by $-q^2$, becomes an ordinary differential equation (a prime is $\partial/\partial z$):

$$(\epsilon\phi')'-\epsilon q^2\phi=-4\pi\rho_{\rm ext}(q,z,\omega).\tag{2}$$

Integrating (2) across a thin interval that contains a face, and letting the interval shrink, leaves only the jump of $\epsilon\phi'$, because the other terms are bounded. So $\epsilon\phi'$, which is $-D_z$, is continuous. Then $\phi'$ is finite on both sides, and $\phi$ itself is continuous. These are the two matching conditions at each face.

## 3. Free oscillations of the foil

A mode is a solution of (2) with $\rho_{\rm ext}=0$ that vanishes far from the foil. Suppose first that $\varepsilon\neq0$. Then $\phi''=q^2\phi$ in each region. The geometry is symmetric under $z\to-z$, so the solutions can be taken even or odd, and it is enough to match at $z=a$. Write $\mathrm{ch}=\cosh qa$ and $\mathrm{sh}=\sinh qa$.

For the even potential, $\phi=B\cosh qz$ inside and $\phi=De^{-q(|z|-a)}$ outside. Continuity of $\phi$ gives $B\,\mathrm{ch}=D$. Continuity of $\epsilon\phi'$ gives $\varepsilon qB\,\mathrm{sh}=-qD$. Eliminating $D$ gives $B(\mathrm{ch}+\varepsilon\,\mathrm{sh})=0$, and a nonzero $B$ requires

$$\varepsilon(\omega)=-\coth qa\qquad\text{(even potential)}.\tag{3}$$

For the odd potential, $\phi=B\sinh qz$ inside and $\phi=\operatorname{sgn}(z)\,De^{-q(|z|-a)}$ outside. Now $B\,\mathrm{sh}=D$ and $\varepsilon qB\,\mathrm{ch}=-qD$, so $B(\mathrm{sh}+\varepsilon\,\mathrm{ch})=0$ and

$$\varepsilon(\omega)=-\tanh qa\qquad\text{(odd potential)}.\tag{4}$$

Both conditions have the form $\varepsilon+\tau=0$ with a positive number $\tau$, equal to $\coth qa$ or $\tanh qa$. They hold for any local $\varepsilon(\omega)$. An explicit frequency needs an explicit $\varepsilon$. For the undamped Drude form $\varepsilon=1-\omega_p^2/\omega^2$, with $\omega_p^2=4\pi ne^2/m$ for electron density $n$, the condition $1+\tau=\omega_p^2/\omega^2$ gives

$$\omega_\tau^2=\frac{\omega_p^2}{1+\tau}.\tag{5}$$

Using $\mathrm{sh}+\mathrm{ch}=e^{qa}$, the even case has

$$\frac1{1+\coth qa}=\frac{\mathrm{sh}}{\mathrm{sh}+\mathrm{ch}}=\frac{e^{qa}-e^{-qa}}{2e^{qa}}=\frac{1-e^{-qd}}2,$$

and the odd case has $1/(1+\tanh qa)=\mathrm{ch}/(\mathrm{sh}+\mathrm{ch})=(1+e^{-qd})/2$. Therefore

$$\omega_\pm(q)=\omega_p\sqrt{\frac{1\pm e^{-qd}}2},\tag{6}$$

where $\omega_-$ belongs to the even potential and $\omega_+$ to the odd one. The exponent contains the full thickness $d$, while the hyperbolic functions contain the half thickness $a$. Equation (6) also shows that $\omega_+^2+\omega_-^2=\omega_p^2$ at every $q$. For a material with interband transitions (3) and (4) remain true and (6) does not.

### The same result from the surface charges

The subscript in (6) refers to the frequency and not to the parity: the mode with like charges on the two faces is the lower one. The equation of motion of the charges shows why.

For $\varepsilon\ne0$ the potential satisfies Laplace's equation inside, so all induced charge sits on the faces. Let $\sigma_1e^{i\mathbf q\cdot\boldsymbol\rho}$ be the charge per area at $z=a$ and $\sigma_2e^{i\mathbf q\cdot\boldsymbol\rho}$ that at $z=-a$. A sheet at $z_0$ in vacuum obeys $\phi''-q^2\phi=-4\pi\sigma\delta(z-z_0)$, so $\phi=(2\pi\sigma/q)e^{-q|z-z_0|}$, and its normal field has size $2\pi\sigma e^{-q|z-z_0|}$ and points away from the sheet. Just inside the upper face the field along the outward normal is therefore $E_n=-2\pi\sigma_1+2\pi\sigma_2e^{-qd}$: the face's own charge gives a field directed back into the foil, and the charge on the far face gives a field directed outward. Charge conservation says that the current arriving at the face accumulates there, $\dot\sigma_1=J_n$, and the Drude equation of motion is $\dot{\mathbf J}=(ne^2/m)\mathbf E=(\omega_p^2/4\pi)\mathbf E$. Together, and with the mirror image for the lower face,

$$\ddot\sigma_1=-\frac{\omega_p^2}2\left(\sigma_1-e^{-qd}\sigma_2\right),\qquad\ddot\sigma_2=-\frac{\omega_p^2}2\left(\sigma_2-e^{-qd}\sigma_1\right).\tag{7}$$

These are two identical oscillators of frequency $\omega_s=\omega_p/\sqrt2$ with coupling $e^{-qd}$. For $\sigma_1=\sigma_2$ the two normal fields oppose each other inside the foil, the restoring force is weakened, and the frequency is $\omega_-$. For $\sigma_1=-\sigma_2$ they add as in a capacitor, and the frequency is $\omega_+$. What restores the charge is the field inside the metal that drives the current, and not the mutual force between the two sheets.

### Limits

For $qd\gg1$ the coupling vanishes and both frequencies tend to $\omega_s$, the surface plasmon of a single face. For $qd\ll1$, $1-e^{-qd}\approx qd$ gives $\omega_-^2\approx\omega_p^2qd/2=2\pi(nd)e^2q/m$. This depends only on the areal density $nd$ and is the plasmon of a two-dimensional sheet. In the same limit $\omega_+\to\omega_p$: the electrons slide rigidly along the normal and charge the faces like a plate capacitor. The branch $\omega_+$ falls with increasing $q$, and $\omega_-$ rises.

### The bulk family

The case $\varepsilon=0$ was set aside. There the interior equation $\varepsilon(\phi''-q^2\phi)=0$ holds for any $\phi$. The matching conditions still act. Since $\epsilon\phi'$ vanishes just inside each face, $\phi'$ vanishes just outside, so the amplitude $D$ of the decaying exponential is zero and there is no field in the vacuum. Continuity of $\phi$ then demands $\phi(\pm a)=0$. The bulk plasmons of a foil are all potentials that vanish on both faces, and an orthonormal basis for them is

$$\chi_n(z)=\sqrt{2/d}\,\sin k_n(z+a),\qquad k_n=\frac{n\pi}d,\quad n=1,2,\dots\tag{8}$$

all at the frequency $\omega_p$. This boundary condition is the origin of the begrenzung effect, as part 7 proves.

## 4. The field of the moving charge

The charge density is $\rho_{\rm ext}=e\,\delta^2(\boldsymbol\rho)\,\delta(z-vt)$. Its transform is

$$\rho_{\rm ext}(q,z,\omega)=e\int dt\,e^{i\omega t}\delta(z-vt)=\frac ev\,e^{ikz},\qquad k=\frac\omega v.\tag{9}$$

The frequency fixes the normal wave number $k$. This is energy conservation for a fast projectile: an energy loss $\hbar\omega$ costs it the longitudinal momentum $\hbar\omega/v$. Define

$$Q^2=q^2+k^2,\qquad A=\frac{4\pi e}{vQ^2},\qquad c_a=\cos ka,\qquad s_a=\sin ka.$$

In a region of constant $\epsilon$, the trial $\phi\propto e^{ikz}$ turns the left side of (2) into $-\epsilon Q^2\phi$, so a particular solution is $Ae^{ikz}/\epsilon$. Adding the solutions of the homogeneous equation, split by parity,

$$\phi=\frac A\varepsilon e^{ikz}+B_e\cosh qz+B_o\sinh qz\quad(|z|<a),$$

$$\phi=Ae^{ikz}+\left[D_e+\operatorname{sgn}(z)D_o\right]e^{-q(|z|-a)}\quad(|z|>a).\tag{10}$$

The particular solution contributes $ikAe^{ikz}$ to $\epsilon\phi'$ on both sides of a face, since the factor $\epsilon$ cancels the $1/\epsilon$. It therefore drops out of the condition on $\epsilon\phi'$. In $\phi$ itself it jumps by $A(1-1/\varepsilon)e^{ikz}$, and the homogeneous solutions must repair this jump. Write $e^{ikz}=\cos kz+i\sin kz$ and match the even and odd parts separately at $z=a$; the conditions at $z=-a$ then hold by parity.

Even part. Continuity of $\epsilon\phi'$ gives $\varepsilon qB_e\,\mathrm{sh}=-qD_e$, so $D_e=-\varepsilon B_e\,\mathrm{sh}$. Continuity of $\phi$ gives $Ac_a/\varepsilon+B_e\,\mathrm{ch}=Ac_a+D_e$. Substituting $D_e$ and collecting $B_e$,

$$B_e\,(\mathrm{ch}+\varepsilon\,\mathrm{sh})=Ac_a\,\frac{\varepsilon-1}\varepsilon.\tag{11}$$

Odd part. Continuity of $\epsilon\phi'$ gives $D_o=-\varepsilon B_o\,\mathrm{ch}$. Continuity of $\phi$ gives $iAs_a/\varepsilon+B_o\,\mathrm{sh}=iAs_a+D_o$, so

$$B_o\,(\mathrm{sh}+\varepsilon\,\mathrm{ch})=iAs_a\,\frac{\varepsilon-1}\varepsilon.\tag{12}$$

The brackets on the left are the mode conditions of part 3, so the amplitudes resonate at the surface modes. $B_e$ and $B_o$ also carry a factor $1/\varepsilon$, so the boundary field inside the foil resonates at the bulk frequency as well. Outside, the factor $\varepsilon$ in $D_e$ and $D_o$ cancels this pole, and the vacuum field stays finite there. This second pole produces the begrenzung term.

The vacuum field $Ae^{ikz}$ is the projectile's own Coulomb field and exerts no force on it. The induced potential is what remains: $\phi_{\rm ind}=\phi-Ae^{ikz}$. Inside it is $A(1/\varepsilon-1)e^{ikz}+B_e\cosh qz+B_o\sinh qz$; outside it is the decaying exponential. It is continuous, because both $\phi$ and $Ae^{ikz}$ are.

## 5. From the work done to the loss probability

The force on the projectile along its path is $-e\,\partial_z\phi_{\rm ind}$, and the energy it loses is minus the work done on it:

$$\Delta E=e\int_{-\infty}^\infty dz\,\left.\partial_z\phi_{\rm ind}(\boldsymbol\rho=0,z,t)\right|_{t=z/v}.$$

Insert (1). At $t=z/v$ the time factor is $e^{-i\omega z/v}=e^{-ikz}$, so

$$\Delta E=e\int\frac{d^2q}{(2\pi)^2}\int_{-\infty}^\infty\frac{d\omega}{2\pi}\int dz\,e^{-ikz}\,\phi_{\rm ind}'(q,z,\omega).$$

Integrate by parts in $z$. There are no end terms, since $\phi_{\rm ind}$ is continuous at the faces and decays at infinity. The derivative moved onto $e^{-ikz}$ gives $-(-ik)=+ik$, so the $z$ integral equals $ik\,I$ with

$$I(q,\omega)=\int_{-\infty}^\infty dz\,e^{-ikz}\phi_{\rm ind}(q,z,\omega).\tag{13}$$

The potential is real and depends on $\mathbf q$ only through its length, so $\phi_{\rm ind}(q,z,-\omega)=\phi_{\rm ind}(q,z,\omega)^*$ and $I(q,-\omega)=I(q,\omega)^*$. The contributions of $\omega$ and $-\omega$ add to $(i\omega/v)(I-I^*)=-(2\omega/v)\operatorname{Im}I$. Hence

$$\Delta E=-\frac ev\int\frac{d^2q}{(2\pi)^2}\int_0^\infty\frac{d\omega}\pi\,\omega\operatorname{Im}I.$$

The medium absorbs energy at frequency $\omega$ in quanta $\hbar\omega$. Writing $\Delta E=\int d^2q\int_0^\infty d\omega\,\hbar\omega\,\frac{d^3P}{d^2q\,d\omega}$ identifies

$$\frac{d^3P}{d^2q\,d\omega}=-\frac e{4\pi^3\hbar v}\operatorname{Im}I(q,\omega).\tag{14}$$

By this definition $P$ is the energy deposited divided by the quantum, that is, the mean number of quanta excited per electron, with the medium taken as initially unexcited ($\hbar\omega\gg k_BT$). When $P\ll1$ it is the probability of a single loss. It is not bounded by one; for independent harmonic modes driven by a classical source the number of losses is Poisson distributed with mean $P$.

We have found the surface and bulk modes of the foil, solved for the field of the moving charge, and expressed the loss probability through the integral $I(q,\omega)$. It remains to evaluate this integral, separate the surface and begrenzung terms, and obtain the integrated probabilities.
